# Counting wall and edge modes in a bilayer graphene strip: a program that tests the result

```python
# RESULT UNDER TEST
# A Bernal bilayer whose interlayer bias changes sign at a zigzag-directed wall
# binds two modes per valley and spin, both moving the same way in one valley.
# The ideal conductance of the wall alone is therefore 4 e^2/h.
# Symbols: delta = half the interlayer bias, t = in-plane hopping,
# gamma1 = dimer hopping, hv = hbar times the Dirac velocity,
# ell = hv/sqrt(gamma1*delta), q = wave number measured from the valley,
# parity p: amplitude on B2 at x equals p times amplitude on A1 at -x.
# Reduced dispersion: q*ell = (sqrt(2)e-p)/sqrt(2sqrt(2)-2pe), e = E/delta.
# Energies are in eV and lengths in angstrom.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.linalg import eigh
from scipy import constants as const

lattice, t, gamma1, delta = 2.46, 3.1, 0.38, 0.05
layer_distance = 3.35
hv = np.sqrt(3) / 2 * lattice * t
ell = hv / np.sqrt(gamma1 * delta)
K = 4 * np.pi / (3 * lattice)
K_other = 2 * np.pi / (3 * lattice)
random = np.random.default_rng(1)


def reduced_q(e, p):
    return (np.sqrt(2) * e - p) / np.sqrt(2 * np.sqrt(2) - 2 * p * e)


# Two-band operator by finite differences, without using the matching solution.
def two_band_wall_levels(q, half_box=9.0, points=300):
    h = 2 * half_box / points
    x = -half_box + h * (np.arange(points) + 0.5)
    one = np.ones(points - 1)
    second = (np.diag(one, 1) + np.diag(one, -1) - 2 * np.eye(points)) / h**2
    first = (np.diag(one, 1) - np.diag(one, -1)) / (2 * h)
    coupling = -(second + 2 * q * first + q * q * np.eye(points))
    step = np.diag(np.sign(x))
    matrix = np.block([[step, coupling], [coupling.T, -step]])
    energy, vector = eigh(matrix, subset_by_value=(-0.97, 0.97))
    inside = np.tile(np.abs(x) < half_box / 2, 2)
    return energy[(vector[inside]**2).sum(axis=0) > 0.5]


dispersion_error = 0.0
for e in (-0.6, 0.0, 0.6):
    for p in (1, -1):
        levels = two_band_wall_levels(reduced_q(e, p))
        assert len(levels) > 0
        dispersion_error = max(dispersion_error, np.min(np.abs(levels - e)))
assert dispersion_error < 0.01  # second-order grid error at spacing 0.06
for q in (0.0, 0.8, 1.5):
    predicted = sum(reduced_q(-0.97, p) < q < reduced_q(0.97, p)
                    for p in (1, -1))
    assert len(two_band_wall_levels(q)) == predicted


# Four-band bulk; momentum is represented by hv times wave number, in eV.
def bulk_states(px, py, half_bias):
    px, py = np.broadcast_arrays(px, py)
    matrix = np.zeros(px.shape + (4, 4), complex)
    for i in (0, 2):
        matrix[..., i, i + 1] = px - 1j * py
        matrix[..., i + 1, i] = px + 1j * py
    matrix[..., 1, 2] = matrix[..., 2, 1] = gamma1
    for i, sign in enumerate((1, 1, -1, -1)):
        matrix[..., i, i] = sign * half_bias
    return np.linalg.eigh(matrix)


def valley_flux(half_bias):
    radius = 4.0 * np.linspace(0, 1, 81)[:, None]**2
    angle = np.linspace(0, 2 * np.pi, 49)[None, :]
    _, states = bulk_states(radius * np.cos(angle),
                            radius * np.sin(angle), half_bias)
    states = states[..., :2]

    def link(a, b):
        return np.linalg.det(np.swapaxes(a.conj(), -1, -2) @ b)

    a, b = states[:-1, :-1], states[1:, :-1]
    c, d = states[1:, 1:], states[:-1, 1:]
    loop = link(a, b) * link(b, c) * link(c, d) * link(d, a)
    return -np.angle(loop).sum() / (2 * np.pi)


flux_right, flux_left = valley_flux(delta), valley_flux(-delta)
assert abs(flux_right - 1) < 0.01 and abs(flux_left + 1) < 0.01
radial = np.linspace(0, 0.3, 6001)
bulk_energy, _ = bulk_states(radial, 0 * radial, delta)
half_gap = bulk_energy[:, 2].min()
assert abs(half_gap - delta * gamma1 / np.sqrt(gamma1**2 + 4 * delta**2)) < 1e-6


def external_bias(cutoff):
    momentum = cutoff * np.linspace(0, 1, 5001)**2
    _, states = bulk_states(momentum, 0 * momentum, delta)
    weight = np.abs(states[..., :2])**2
    excess = (weight[:, 2:].sum(axis=(1, 2))
              - weight[:, :2].sum(axis=(1, 2))) / 2
    integrand = 4 * momentum * excess / (2 * np.pi * hv**2)
    density = np.sum((integrand[1:] + integrand[:-1])
                     * np.diff(momentum)) / 2
    charge_factor = const.e / const.epsilon_0 * 1e10
    return 2 * delta + charge_factor * layer_distance * density, density


bare_bias, layer_excess = external_bias(20.0)
screening_shift = abs(bare_bias - external_bias(10.0)[0])
assert screening_shift < 0.02 * bare_bias


# Lattice strip: H(k) = single + 2 cos(k lattice/2) double.
def build_strip(rows, half_bias, smooth=0.0, skew=0.0, cross=0.0,
                dimer=0.0, uniform=False):
    bond = lattice / np.sqrt(3)
    x = (1.5 * bond * np.arange(rows)[:, None]
         + bond * np.array([0, 0.5, 0.5, 1])).ravel()
    x -= x.mean()
    profile = np.sign(x) if smooth == 0 else np.tanh(x / smooth)
    if uniform:
        profile = np.ones_like(x)
    onsite = (half_bias * profile * np.tile([1, 1, -1, -1], rows)
              + dimer * np.tile([0, 1, 1, 0], rows))

    def hopping(bonds):
        result = sp.csr_matrix((4 * rows, 4 * rows))
        for i, j, shift, amplitude in bonds:
            n = np.arange(rows - shift)
            part = sp.coo_matrix((np.full(len(n), amplitude),
                                  (4 * n + i, 4 * (n + shift) + j)),
                                 shape=result.shape).tocsr()
            result = result + part + part.T
        return result

    # Site labels 0, 1, 2, 3 are A1, B1, A2, B2.
    single = hopping([(1, 0, 1, -t), (3, 2, 1, -t), (1, 2, 0, gamma1),
                      (0, 3, 0, -skew), (2, 0, 1, cross), (3, 1, 1, cross)])
    double = hopping([(0, 1, 0, -t), (2, 3, 0, -t), (3, 0, 1, -skew),
                      (0, 2, 0, cross), (1, 3, 0, cross)])
    single = single + sp.diags(onsite)
    sectors = {}
    if uniform:
        sectors[0] = (single.tocsc(), double.tocsc())
    else:
        half = 2 * rows
        index = np.arange(half)
        for p in (1, -1):
            basis = sp.coo_matrix(
                (np.r_[np.ones(half), p * np.ones(half)] / np.sqrt(2),
                 (np.r_[index, 4 * rows - 1 - index], np.r_[index, index])),
                shape=(4 * rows, half)).tocsr()
            assert abs(single[::-1, ::-1] - single).max() < 1e-12
            sectors[p] = ((basis.T @ single @ basis).tocsc(),
                          (basis.T @ double @ basis).tocsc())
        x = x[:half]
    return {"x": x, "sectors": sectors, "delta": abs(half_bias)}


def solve(strip, p, k, number=5):
    single, double = strip["sectors"][p]
    matrix = (single + 2 * np.cos(k * lattice / 2) * double).tocsc()
    energy, vector = eigsh(matrix, k=number, sigma=1.234e-4,
                           v0=random.normal(size=matrix.shape[0]))
    x = strip["x"]
    centre = (vector[np.abs(x) < np.abs(x).max() / 2]**2).sum(axis=0)
    slope = -lattice * np.sin(k * lattice / 2) * (
        vector * (double @ vector)).sum(axis=0)
    return energy, vector, centre, slope


def scan(strip, valley, reach=0.045, points=37):
    offsets = np.linspace(-reach, reach, points)
    return {p: [solve(strip, p, valley + q) for q in offsets]
            for p in strip["sectors"]}


def directions(data, level=0.0, region="wall"):
    found = []
    for sequence in data.values():
        for old, new in zip(sequence[:-1], sequence[1:]):
            masks = []
            for state in (old, new):
                local = state[2] > 0.5 if region == "wall" else state[2] < 0.5
                masks.append(local & (np.abs(state[0]) < 0.95 * delta))
            e0, e1 = old[0][masks[0]], new[0][masks[1]]
            overlap = (old[1][:, masks[0]].T @ new[1][:, masks[1]])**2
            for i, j in np.argwhere(overlap > 0.5):
                if (e0[i] - level) * (e1[j] - level) < 0:
                    found.append(int(np.sign(e1[j] - e0[i])))
    return found


def find_zero(strip, p, guess):
    k = K + guess
    for _ in range(5):
        energy, _, centre, slope = solve(strip, p, k)
        i = np.argmin(np.abs(energy) + 10 * (centre < 0.5))
        k -= energy[i] / slope[i]
    energy, _, centre, slope = solve(strip, p, k)
    i = np.argmin(np.abs(energy) + 10 * (centre < 0.5))
    assert abs(energy[i]) < 1e-7 and centre[i] > 0.5
    return k - K, slope[i]


rows = 470
strip = build_strip(rows, delta)
main = scan(strip, K, 0.06, 49)
wall = directions(main)
edge = directions(main, region="edge")
assert wall == [1, 1]
assert edge == [-1, -1]
for level in (-0.5 * delta, 0.5 * delta):
    assert directions(main, level) == [1, 1]
other_data = scan(strip, K_other, 0.06, 49)
other_wall = directions(other_data)
other_edge = directions(other_data, region="edge")
assert other_wall == [-1, -1] and other_edge == [1, 1]
reversed_wall = directions(scan(build_strip(rows, -delta), K))
assert reversed_wall == [-1, -1]

# A uniform bias leaves no wall-centred state inside the gap.
uniform = build_strip(rows, delta, uniform=True)
uniform_count = 0
for q in np.linspace(-0.045, 0.045, 19):
    energy, _, centre, _ = solve(uniform, 0, K + q, 6)
    uniform_count += np.sum((np.abs(energy) < 0.8 * delta) & (centre > 0.5))
assert uniform_count == 0

# Away from the two valleys no additional wall modes cross the gap.
for k in (np.arange(30) + 0.37) * 2 * np.pi / lattice / 30:
    if min(abs(k - K), abs(k - K_other)) > 0.045:
        for p in (1, -1):
            energy, _, centre, _ = solve(strip, p, k, 2)
            assert not np.any((np.abs(energy) < 0.9 * delta) & (centre > 0.5))

q_formula = 2**(-0.75) / ell
velocity_formula = 2**2.25 / 3 * hv * np.sqrt(delta / gamma1)
zeros = {p: find_zero(strip, p, -p * q_formula) for p in (1, -1)}
assert zeros[1][0] < 0 < zeros[-1][0]
q_lattice = (zeros[-1][0] - zeros[1][0]) / 2
velocity_lattice = (zeros[-1][1] + zeros[1][1]) / 2
wide = build_strip(640, delta)
wide_zeros = {p: find_zero(wide, p, zeros[p][0]) for p in (1, -1)}
width_shift = max(abs(wide_zeros[p][0] - zeros[p][0]) for p in (1, -1))
assert width_shift < 1e-4

# Small bias tests the two-band limit and its first dimer-bias correction.
small_delta = delta / 4
small = build_strip(940, small_delta)
small_formula = q_formula / 2
small_zeros = {p: find_zero(small, p, -p * small_formula) for p in (1, -1)}
small_ratio = (small_zeros[-1][0] - small_zeros[1][0]) / (2 * small_formula)
small_correction = 1 + small_delta / (2 * np.sqrt(2) * gamma1)
assert abs(small_ratio - small_correction) < 0.003  # next order is bias squared
small_speed_ratio = ((small_zeros[-1][1] + small_zeros[1][1])
                     / velocity_formula)  # factor 2 from bias, half from mean
assert abs(small_speed_ratio - 1) < 0.08

# Thermal Landauer integral from lattice energies and velocities.
kt = const.k * 77 / const.e
dk = 0.12 / 48
thermal_modes = 0.0
for sequence in main.values():
    for energy, _, centre, slope in sequence:
        chosen = (centre > 0.5) & (np.abs(energy) < 0.95 * delta)
        thermal_modes += dk * np.sum(
            slope[chosen] / (4 * kt * np.cosh(energy[chosen] / (2 * kt))**2))
assert abs(thermal_modes - 2) < 0.02

# Neglected hopping terms and finite wall thickness.
skew, cross, dimer, smooth = 0.30, 0.14, 0.02, 100.0
full_strip = build_strip(rows, delta, skew=skew, cross=cross, dimer=dimer)
full_wall = directions(scan(full_strip, K))
smooth_data = scan(build_strip(rows, delta, smooth=smooth), K)
smooth_wall = directions(smooth_data)
assert sum(full_wall) == 2 and sum(smooth_wall) == 2

forward_wall = sum(d > 0 for d in wall + other_wall)
forward_edge = sum(d > 0 for d in edge + other_edge)
wall_units = 2 * forward_wall
strip_units = 2 * (forward_wall + forward_edge)
assert wall_units == 4 and strip_units == 8
conductance = wall_units * const.e**2 / const.h
field = bare_bias / layer_distance * 100

print(f"lattice constant: {lattice:.2f} angstrom")
print(f"in-plane hopping t: {t:.2f} eV")
print(f"dimer hopping gamma1: {gamma1:.2f} eV")
print(f"half bias delta: {delta:.3f} eV; full bias: {2*delta:.3f} eV")
print(f"hbar times Dirac velocity: {hv:.4f} eV angstrom")
print(f"wall length ell: {ell:.2f} angstrom")
print(f"zero-energy amplitude decay length: {2**0.25*ell:.2f} angstrom")
print(f"strip width: {2*np.abs(strip['x']).max():.1f} angstrom")
print(f"delta/gamma1: {delta/gamma1:.4f}")
print(f"largest two-band dispersion error: {dispersion_error:.5f} delta")
print(f"valley flux right, left: {flux_right:.5f}, {flux_left:.5f}")
print(f"two-band crossing |q|: {q_formula:.6f} 1/angstrom")
print(f"lattice q, parity +1: {zeros[1][0]:.6f} 1/angstrom")
print(f"lattice q, parity -1: {zeros[-1][0]:.6f} 1/angstrom")
print(f"lattice half separation: {q_lattice:.6f} 1/angstrom")
print(f"lattice/two-band crossing ratio: {q_lattice/q_formula:.5f}")
print(f"first-order ratio: {1+delta/(2*np.sqrt(2)*gamma1):.5f}")
print(f"small half bias: {small_delta:.4f} eV")
print(f"small-bias ratio, lattice: {small_ratio:.5f}")
print(f"small-bias ratio, first order: {small_correction:.5f}")
print(f"small-bias velocity ratio: {small_speed_ratio:.5f}")
print(f"two-band hbar velocity: {velocity_formula:.4f} eV angstrom")
print(f"lattice mean hbar velocity: {velocity_lattice:.4f} eV angstrom")
print(f"wider strip: {2*np.abs(wide['x']).max():.1f} angstrom")
print(f"crossing shift on widening: {width_shift:.2e} 1/angstrom")
print(f"wall directions in K, K': {wall}, {other_wall}")
print(f"edge directions in K, K': {edge}, {other_edge}")
print(f"wall directions in K, reversed bias: {reversed_wall}")
print(f"uniform-bias wall states found: {uniform_count}")
print(f"forward wall modes per spin: {forward_wall}")
print(f"forward edge modes per spin: {forward_edge}")
print(f"ideal wall conductance: {wall_units} e^2/h")
print(f"ideal wall conductance: {conductance*1e6:.3f} microsiemens")
print(f"clean zigzag strip conductance: {strip_units} e^2/h")
print(f"thermal energy at 77 K: {kt:.5f} eV")
print(f"thermal wall integral at 77 K: {thermal_modes:.5f} modes per spin")
print(f"bulk half gap: {half_gap:.5f} eV")
print(f"bulk activation factor at 77 K: {np.exp(-half_gap/kt):.3e}")
print(f"bulk activation factor at 300 K: {np.exp(-half_gap/(kt*300/77)):.3f}")
print(f"skew, cross hoppings: {skew:.2f}, {cross:.2f} eV")
print(f"dimer site shift: {dimer:.2f} eV")
print(f"wall directions with these terms: {full_wall}")
print(f"smooth-wall tanh length: {smooth:.1f} angstrom")
print(f"smooth-wall directions at zero energy: {smooth_wall}")
print(f"smooth-wall directions at delta/2: {directions(smooth_data, delta/2)}")
print(f"layer distance: {layer_distance:.2f} angstrom")
print(f"screening electron excess: {layer_excess:.3e} 1/angstrom^2")
print(f"unscreened bias required: {bare_bias:.4f} eV")
print(f"screening cutoff shift: {screening_shift:.2e} eV")
print(f"vacuum-equivalent gate field: {field:.3f} MV/cm")
print("no test failed")
```

It prints:

```
lattice constant: 2.46 angstrom
in-plane hopping t: 3.10 eV
dimer hopping gamma1: 0.38 eV
half bias delta: 0.050 eV; full bias: 0.100 eV
hbar times Dirac velocity: 6.6043 eV angstrom
wall length ell: 47.91 angstrom
zero-energy amplitude decay length: 56.98 angstrom
strip width: 1000.6 angstrom
delta/gamma1: 0.1316
largest two-band dispersion error: 0.00040 delta
valley flux right, left: 0.99994, -0.99994
two-band crossing |q|: 0.012410 1/angstrom
lattice q, parity +1: -0.013157 1/angstrom
lattice q, parity -1: 0.012842 1/angstrom
lattice half separation: 0.012999 1/angstrom
lattice/two-band crossing ratio: 1.04746
first-order ratio: 1.04652
small half bias: 0.0125 eV
small-bias ratio, lattice: 1.01167
small-bias ratio, first order: 1.01163
small-bias velocity ratio: 0.97317
two-band hbar velocity: 3.7985 eV angstrom
lattice mean hbar velocity: 3.4084 eV angstrom
wider strip: 1362.8 angstrom
crossing shift on widening: 2.22e-09 1/angstrom
wall directions in K, K': [1, 1], [-1, -1]
edge directions in K, K': [-1, -1], [1, 1]
wall directions in K, reversed bias: [-1, -1]
uniform-bias wall states found: 0
forward wall modes per spin: 2
forward edge modes per spin: 2
ideal wall conductance: 4 e^2/h
ideal wall conductance: 154.962 microsiemens
clean zigzag strip conductance: 8 e^2/h
thermal energy at 77 K: 0.00664 eV
thermal wall integral at 77 K: 1.99521 modes per spin
bulk half gap: 0.04835 eV
bulk activation factor at 77 K: 6.842e-04
bulk activation factor at 300 K: 0.154
skew, cross hoppings: 0.30, 0.14 eV
dimer site shift: 0.02 eV
wall directions with these terms: [1, 1]
smooth-wall tanh length: 100.0 angstrom
smooth-wall directions at zero energy: [1, 1]
smooth-wall directions at delta/2: [1, 1]
layer distance: 3.35 angstrom
screening electron excess: 2.168e-04 1/angstrom^2
unscreened bias required: 0.2314 eV
screening cutoff shift: 7.98e-04 eV
vacuum-equivalent gate field: 6.907 MV/cm
no test failed
```
